# Avalanche multiplication and the unit-integral breakdown condition for equal ionization coefficients: a numerical check

```python
# RESULT UNDER TEST
# Electrons drift to +x and holes to -x through a layer of width W. Both create
# alpha(x) pairs per unit length. With I = integral of alpha over the layer:
#   steady multiplication M = 1/(1-I) for I < 1, for any place of seeding;
#   self-sustained current at I = 1; growth of the mean current for I > 1.
# Fn, Fp: electron and hole number fluxes, each positive in its drift direction.
# u = x/W; "ion" denotes W*alpha as a function of u; s is a growth rate.
# Q: mean number of direct ionizations still to come from carriers present.
# Junction quantities use cm, V, s; the total potential includes the built-in part.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def far_end(ion_e, ion_h, start, s=0.0, tn=1.0, tp=1.0, gen=lambda u: 0.0):
    """Integrate the two flux equations from u=0 to u=1; tn, tp: transit times."""
    def rhs(u, f):
        r = ion_e(u) * f[0] + ion_h(u) * f[1] + gen(u)
        return [r - s * tn * f[0], -r + s * tp * f[1]]
    sol = solve_ivp(rhs, (0, 1), start, rtol=1e-9, atol=1e-11, max_step=0.02)
    return sol.y[:, -1]


def multiplications(ion_e, ion_h):
    """Total flux per injected electron (at u=0) and per injected hole (at u=1)."""
    hole_out = far_end(ion_e, ion_h, (0.0, 1.0))[1]
    electron_part = far_end(ion_e, ion_h, (1.0, 0.0))[1]
    return 1 - electron_part / hole_out, 1 / hole_out


def growth_rate(ion, guess, tn, tp):
    """Rate s of the seed-free mode: Fn(0)=0 and Fp(W)=0."""
    def mismatch(s):
        return far_end(ion, ion, (0.0, 1.0), s, tn, tp)[1]
    low, high = sorted((0.0, 9 * guess))
    return brentq(mismatch, low, high, rtol=1e-8)


def mode_time(ion, tn, tp):
    """(tn+tp) * integral of A(1-A), A being the normalised running integral."""
    u = np.linspace(0, 1, 4001)
    running = cumulative_trapezoid(ion(u), u, initial=0)
    running = running / running[-1]
    return (tn + tp) * np.trapezoid(running * (1 - running), u) \
        if hasattr(np, "trapezoid") else \
        (tn + tp) * np.trapz(running * (1 - running), u)


# ---- steady state: nonuniform layer, three ways of seeding -----------------
def raw_shape(u):
    return 0.4 + np.sin(3 * u) ** 2 + u


shape_norm = quad(raw_shape, 0, 1)[0]


def layer(total):
    return lambda u: total * raw_shape(u) / shape_norm


for total in (0.3, 0.8, 0.95):
    m_e, m_h = multiplications(layer(total), layer(total))

    def bulk(u):
        return np.exp(-40 * (u - 0.3) ** 2)
    particular = far_end(layer(total), layer(total), (0.0, 0.0), gen=bulk)[1]
    hole_out = far_end(layer(total), layer(total), (0.0, 1.0))[1]
    m_bulk = -particular / hole_out / quad(bulk, 0, 1)[0]
    for m in (m_e, m_h, m_bulk):
        assert abs(m * (1 - total) - 1) < 1e-5
# zero seed at I = 1: a nonzero steady flux fits both boundary conditions
assert abs(far_end(layer(1.0), layer(1.0), (0.0, 1.0))[1]) < 1e-6
# above threshold a positive seed would require a negative total flux
assert multiplications(layer(1.2), layer(1.2))[0] < 0

# ---- Monte Carlo: individual carriers with exponential free paths ----------
rng = np.random.default_rng(7)
mc_total, runs = 0.5, 400000
owner = np.arange(runs)
depth = np.zeros(runs)            # position measured as the integral of alpha
heading = np.ones(runs)           # +1 electron, -1 hole
count = np.ones(runs)
while owner.size:
    depth = depth + heading * rng.exponential(size=owner.size)
    inside = (depth > 0) & (depth < mc_total)
    owner, depth, heading = owner[inside], depth[inside], heading[inside]
    count += np.bincount(owner, minlength=runs)
    new = np.ones(owner.size)
    heading = np.concatenate([heading, new, -new])
    owner, depth = np.tile(owner, 3), np.tile(depth, 3)
mc_mean = count.mean()
mc_noise = (count ** 2).mean() / mc_mean ** 2
mc_formula = 1 / (1 - mc_total)
assert abs(mc_mean - mc_formula) < 0.015     # about five standard errors
assert abs(mc_noise - mc_formula) < 0.06     # sampling error of second moment

# ---- balance of Q, checked symbolically on sample polynomial profiles ------
x, y, vn, vp, a0 = sp.symbols("x y v_n v_p a_0", positive=True)
al = a0 * (1 + 2 * x + x ** 2)
dens_n, dens_p, source = 2 - x + x ** 2, 1 + x ** 3, 3 * x
left = sp.integrate(al.subs(x, y), (y, 0, x))
whole = left.subs(x, 1)
ionizing = al * (vn * dens_n + vp * dens_p)
n_dot = -vn * sp.diff(dens_n, x) + ionizing + source
p_dot = vp * sp.diff(dens_p, x) + ionizing + source
q_dot = sp.integrate(sp.expand((whole - left) * n_dot + left * p_dot), (x, 0, 1))
seed_rate = (vn * dens_n.subs(x, 0) + vp * dens_p.subs(x, 1)
             + sp.integrate(source, (x, 0, 1)))
claimed = whole * seed_rate + (whole - 1) * sp.integrate(sp.expand(ionizing),
                                                        (x, 0, 1))
assert sp.expand(q_dot - claimed) == 0


# ---- time marching without seed, unequal drift speeds ----------------------
speed_e, speed_h = 1.0, 0.6
t_e, t_h = 1 / speed_e, 1 / speed_h
longest = max(t_e, t_h)


def march(total, cells=1000, t_mid=8.0, t_end=12.0):
    """Return late growth rate and Q(longest transit)/Q(0)."""
    h = 1 / cells
    u = (np.arange(cells) + 0.5) * h
    rate = layer(total)(u)
    passed = np.cumsum(rate) * h - 0.5 * rate * h
    ahead = total - passed
    dt = 0.9 * h / speed_e
    n, p = np.ones(cells), np.ones(cells)
    q_start = np.sum(ahead * n + passed * p)
    k_transit, k_mid, k_end = (int(np.ceil(t / dt))
                               for t in (longest, t_mid, t_end))
    for k in range(1, k_end + 1):
        fn, fp = speed_e * n, speed_h * p
        made = rate * (fn + fp) * dt
        n = n + made - fn * dt / h
        n[1:] += fn[:-1] * dt / h
        p = p + made - fp * dt / h
        p[:-1] += fp[1:] * dt / h
        if k == k_transit:
            q_ratio = np.sum(ahead * n + passed * p) / q_start
        if k == k_mid:
            mid = n.sum() + p.sum()
    return np.log((n.sum() + p.sum()) / mid) / ((k_end - k_mid) * dt), q_ratio


tau_layer = mode_time(layer(1.0), t_e, t_h)
marched = []
for total in (0.5, 0.95, 1.05, 2.0):
    s_march, q_ratio = march(total)
    s_mode = growth_rate(layer(total), (total - 1) / tau_layer, t_e, t_h)
    # first-order upwind cells shift the rate by a fraction of a per cent of 1/T
    assert abs(s_march - s_mode) < 0.01 + 0.02 * abs(s_mode)
    side = np.sign(total - 1)
    assert side * (q_ratio - total) > 0
    assert side * (s_mode * longest - np.log(total)) > 0
    marched.append((total, s_march, q_ratio))
s_near = growth_rate(layer(1.001), 0.001 / tau_layer, t_e, t_h)
assert abs(s_near * tau_layer / 0.001 - 1) < 0.01

# ---- worked example: abrupt n+p junction, round illustrative values --------
# V_B comes out above the usual empirical values for silicon at this doping
q_el = const.e
doping = 1e17                                   # cm^-3
rel_perm = 11.7
perm = rel_perm * const.epsilon_0 / 100         # F/cm
coef_a, coef_b = 1e6, 1.6e6                     # 1/cm, V/cm
drift = 1e7                                     # cm/s, both carriers


def alpha(field, a=coef_a, b=coef_b):
    return a * np.exp(-b / np.maximum(field, 1.0))


def junction(volt):
    width = np.sqrt(2 * perm * volt / (q_el * doping))
    return width, 2 * volt / width


def ion_of(volt, a=coef_a, b=coef_b):
    width, peak = junction(volt)
    return lambda u: width * alpha(peak * u, a, b)


def ion_integral(volt, b=coef_b):
    return quad(ion_of(volt, b=b), 0, 1, epsabs=1e-11, epsrel=1e-10)[0]


v_break = brentq(lambda v: ion_integral(v) - 1, 3, 60)
v_flux = brentq(lambda v: far_end(ion_of(v), ion_of(v), (0.0, 1.0))[1], 3, 60)
assert abs(v_flux / v_break - 1) < 1e-5
width_b, peak_b = junction(v_break)
u_grid = np.linspace(0, 1, 4001)
running_b = cumulative_trapezoid(ion_of(v_break)(u_grid), u_grid, initial=0)
zone = width_b * (1 - np.interp(0.1, running_b, u_grid))
step = 1e-4
slope = (ion_integral(v_break * (1 + step))
         - ion_integral(v_break * (1 - step))) / (2 * step)
m_close = multiplications(ion_of(0.999 * v_break), ion_of(0.999 * v_break))[0]
assert abs(m_close * slope * 0.001 - 1) < 0.01

transit = width_b / drift
tau_b = mode_time(ion_of(v_break), transit, transit)
v_over = 1.01 * v_break
i_over = ion_integral(v_over)
transit_over = junction(v_over)[0] / drift
s_over = growth_rate(ion_of(v_over), (i_over - 1) / tau_b,
                     transit_over, transit_over)
assert abs(s_over * tau_b / (i_over - 1) - 1) < 0.1   # first order in I-1
assert s_over * transit_over > np.log(i_over)

# ---- sizes of neglected effects --------------------------------------------
# unequal coefficients (illustrative; the hole values overstate hole ionization
# in silicon at these high fields, so the result is not a silicon prediction)
a_e, b_e, a_h, b_h = 7.0e5, 1.23e6, 1.6e6, 2.0e6
v_unequal = brentq(lambda v: far_end(ion_of(v, a_e, b_e), ion_of(v, a_h, b_h),
                                     (0.0, 1.0))[1], 3, 60)
v_90 = 0.9 * v_unequal
m_e90, m_h90 = multiplications(ion_of(v_90, a_e, b_e), ion_of(v_90, a_h, b_h))

# newborn carriers cannot ionize before gaining a threshold energy; the parent
# can ionize again at once, and alpha is left unchanged although a measured alpha
# already averages over dead space, so this is not the shift in a real device
e_min = 1.7                                     # eV, rough


def offspring_factor(volt, threshold, cells=300):
    """Largest eigenvalue of the map from parent pairs to direct offspring."""
    u = (np.arange(cells) + 0.5) / cells
    gained = volt * np.abs(u[:, None] ** 2 - u[None, :] ** 2)
    kernel = (gained >= threshold) * ion_of(volt)(u)[None, :] / cells
    return np.max(np.linalg.eigvals(kernel).real)


assert abs(offspring_factor(v_break, 0.0) - 1) < 1e-3
v_dead = brentq(lambda v: offspring_factor(v, e_min) - 1,
                v_break, 3 * v_break, xtol=1e-3)

# cylindrical junction edge; its peak field lies beyond the usual range of
# ionization fits, so the value is only illustrative
r_edge = 1e-5                                   # cm


def curved_field(r, r_out):
    return q_el * doping * (r_out ** 2 - r ** 2) / (2 * perm * r)


r_out_b = brentq(lambda ro: quad(lambda r: alpha(curved_field(r, ro)),
                                 r_edge, ro)[0] - 1, 1.3 * r_edge, 10 * r_edge)
v_curved = quad(lambda r: curved_field(r, r_out_b), r_edge, r_out_b)[0]

# temperature of use: b rises by a rough fraction per kelvin
b_per_kelvin, t_room, t_use = 5e-4, 298.15, 358.15
b_hot = coef_b * (1 + b_per_kelvin * (t_use - t_room))
v_hot = brentq(lambda v: ion_integral(v, b_hot) - 1, 3, 60)

# band-to-band tunnelling seed of the planar junction, phonon-assisted form with
# rough prefactors; the higher field at a curved edge gives a far larger seed
tun_a, tun_b = 4e14, 1.9e7                      # cm^-1/2 V^-5/2 s^-1, V/cm


def tunnel_rate(u):
    field = max(peak_b * u, 1.0)
    return tun_a * field ** 2.5 * np.exp(-tun_b / field)


j_tunnel = q_el * width_b * quad(tunnel_rate, 0, 1, epsabs=0, points=[0.9])[0]
j_charge = 0.1 * q_el * doping * drift          # mobile density = 10% of doping
n_donor, n_intrinsic = 1e20, 1e10               # cm^-3, rough
v_built = const.k * t_room / q_el * np.log(doping * n_donor / n_intrinsic ** 2)

# ---- printed numbers -------------------------------------------------------
show("Monte Carlo I", mc_total)
show("Monte Carlo mean electrons per seed electron", mc_mean)
show("Formula 1/(1-I)", mc_formula)
show("Monte Carlo <N^2>/<N>^2", mc_noise)
print("Time marching, test layer, hole speed 0.6 of electron speed (one first-order mesh, last digits not converged):")
for total, s_march, q_ratio in marched:
    print(f"  I={total:.2f}: rate*electron transit={s_march:.3f}, "
          f"Q(T)/Q(0)={q_ratio:.3f}")
show("Body doping", doping, "cm^-3")
show("Relative permittivity", rel_perm)
show("Coefficient a", coef_a, "1/cm")
show("Coefficient b", coef_b / 1e6, "MV/cm")
show("Drift speed", drift, "cm/s")
show("Breakdown total potential V_B", v_break, "V")
show("Built-in potential (rough)", v_built, "V", 3)
show("Applied reverse bias at breakdown", v_break - v_built, "V", 3)
show("Depletion width at V_B", width_b * 1e7, "nm")
show("Peak field at V_B", peak_b / 1e6, "MV/cm")
show("Peak alpha at V_B", alpha(peak_b), "1/cm")
show("Zone next to the n+ side with 90% of I", zone * 1e7, "nm", 3)
show("m = dI/dlnV at V_B", slope)
for frac in (0.5, 0.8, 0.9, 0.95, 0.99):
    i_frac = ion_integral(frac * v_break)
    m_frac = multiplications(ion_of(frac * v_break), ion_of(frac * v_break))[0]
    assert abs(m_frac * (1 - i_frac) - 1) < 1e-5
    print(f"  V/V_B={frac:.2f}: V={frac * v_break:.2f} V, "
          f"I={i_frac:.4f}, M={m_frac:.4g}")
show("Near-threshold estimate of M at 0.99 V_B", 1 / (0.01 * slope))
show("Transit time at V_B", transit * 1e12, "ps", 3)
show("tau at V_B", tau_b * 1e12, "ps", 3)
show("I at 1.01 V_B", i_over)
show("Growth time 1/s at 1.01 V_B", 1e12 / s_over, "ps", 3)
show("First-order growth time tau/(I-1)", 1e12 * tau_b / (i_over - 1), "ps", 3)
show("Upper bound on growth time T/ln I",
     1e12 * transit_over / np.log(i_over), "ps", 3)
print(f"Rough electron a, b: {a_e:.2g} 1/cm, {b_e / 1e6:.3g} MV/cm")
print(f"Rough hole a, b: {a_h:.2g} 1/cm, {b_h / 1e6:.3g} MV/cm")
show("V_B with unequal coefficients", v_unequal, "V", 3)
show("  M for electron seed at 90% of that", m_e90, "", 3)
show("  M for hole seed at 90% of that", m_h90, "", 3)
show("Threshold energy (rough)", e_min, "eV")
show("V_B with inert newborn carriers", v_dead, "V", 3)
show("Edge radius", r_edge * 1e7, "nm")
show("V_B at cylindrical edge", v_curved, "V", 3)
show("Rough relative rise of b per kelvin", b_per_kelvin, "1/K")
show("V_B at 85 degrees C", v_hot, "V", 3)
show("Planar tunnelling seed current density at V_B", j_tunnel, "A/cm^2", 2)
show("Current density with mobile density 10% of doping", j_charge, "A/cm^2", 2)
print("OK")
```

Output:

```
Monte Carlo I: 0.5
Monte Carlo mean electrons per seed electron: 2
Formula 1/(1-I): 2
Monte Carlo <N^2>/<N>^2: 1.997
Time marching, test layer, hole speed 0.6 of electron speed (one first-order mesh, last digits not converged):
  I=0.50: rate*electron transit=-1.484, Q(T)/Q(0)=0.102
  I=0.95: rate*electron transit=-0.130, Q(T)/Q(0)=0.814
  I=1.05: rate*electron transit=0.133, Q(T)/Q(0)=1.235
  I=2.00: rate*electron transit=2.380, Q(T)/Q(0)=47.092
Body doping: 1e+17 cm^-3
Relative permittivity: 11.7
Coefficient a: 1e+06 1/cm
Coefficient b: 1.6 MV/cm
Drift speed: 1e+07 cm/s
Breakdown total potential V_B: 14.6 V
Built-in potential (rough): 1.01 V
Applied reverse bias at breakdown: 13.6 V
Depletion width at V_B: 434.5 nm
Peak field at V_B: 0.672 MV/cm
Peak alpha at V_B: 9.247e+04 1/cm
Zone next to the n+ side with 90% of I: 167 nm
m = dI/dlnV at V_B: 2.009
  V/V_B=0.50: V=7.30 V, I=0.2092, M=1.265
  V/V_B=0.80: V=11.68 V, I=0.6282, M=2.69
  V/V_B=0.90: V=13.14 V, I=0.8063, M=5.163
  V/V_B=0.95: V=13.87 V, I=0.9013, M=10.13
  V/V_B=0.99: V=14.45 V, I=0.9800, M=49.95
Near-threshold estimate of M at 0.99 V_B: 49.77
Transit time at V_B: 4.35 ps
tau at V_B: 0.669 ps
I at 1.01 V_B: 1.02
Growth time 1/s at 1.01 V_B: 33.5 ps
First-order growth time tau/(I-1): 33.2 ps
Upper bound on growth time T/ln I: 219 ps
Rough electron a, b: 7e+05 1/cm, 1.23 MV/cm
Rough hole a, b: 1.6e+06 1/cm, 2 MV/cm
V_B with unequal coefficients: 14.8 V
  M for electron seed at 90% of that: 7.78
  M for hole seed at 90% of that: 4.25
Threshold energy (rough): 1.7 eV
V_B with inert newborn carriers: 16.9 V
Edge radius: 100 nm
V_B at cylindrical edge: 9.97 V
Rough relative rise of b per kelvin: 0.0005 1/K
V_B at 85 degrees C: 15.3 V
Planar tunnelling seed current density at V_B: 1.7e-08 A/cm^2
Current density with mobile density 10% of doping: 1.6e+04 A/cm^2
OK
```
